# Why a bare coupling above 172 need not freeze dust: test program

```python
"""Melting of a Yukawa dust crystal at kappa = a/lambda = 2.
Result under test: the bare coupling Gamma = Q^2/(4 pi eps0 a kT) at melting
is about 440, not the unscreened value 172.
a: Wigner-Seitz radius; lambda: screening length; Q: grain charge.
Reduced units: length a, energy Q^2/(4 pi eps0 a), grain mass 1.
The melting point is found from fluid and bcc free energies at fixed density.
The fluid energy is integrated over Gamma from the ideal gas; the solid is
harmonic plus one effective anharmonic term fitted at Gamma 600. Langevin dynamics supplies energies.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

KAPPA = 2.0
GAMMA_OCP = 172.0       # known unscreened benchmark (input)
GAMMA_CLAIM = 440.0     # value under test
rng = np.random.default_rng(7)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- worked example: grains in a dilute argon sputter discharge ----------
radius, charge, ws, lam = 0.25, 1000.0, 200.0, 100.0       # um, e, um, um
T_gas, Te, pressure, B = 300.0, 3.0, 5.0, 2.0e-3           # K, eV, mTorr, T
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e6             # eV um
Ti = sc.k * T_gas / sc.e                                   # eV
m_ion = 39.948 * sc.atomic_mass
gamma_ex = charge**2 * coul / (ws * Ti)
n_ion = sc.epsilon_0 * Ti / (sc.e * (lam * 1e-6)**2)       # m^-3
n_dust = 3 / (4 * np.pi * (ws * 1e-6)**3)
n_el = n_ion - charge * n_dust
sigma_cx = 1.0e-18                                       # m^2, rough
n_gas = pressure * 1e-3 * sc.torr / (sc.k * T_gas)
mfp = 1e6 / (n_gas * sigma_cx)                             # um


def current_balance(z, collisions):
    """Log of electron flux over ion flux to a grain of charge number z."""
    phi = z * coul / radius
    capture = 0.0
    if collisions:      # charge exchange inside the well deeper than Ti
        r0 = brentq(lambda r: z * coul / r * np.exp(-r / lam) - Ti, 1e-3, 1e4)
        capture = r0**3 / (mfp * radius**2)
    electron = (n_ion - z * n_dust) * np.sqrt(Te / sc.m_e) * np.exp(-phi / Te)
    ion = n_ion * np.sqrt(Ti / m_ion) * (1 + phi / Ti + capture)
    return np.log(electron / ion)


z_oml = brentq(current_balance, 50, 4000, args=(False,))
z_cx = brentq(current_balance, 50, 4000, args=(True,))
for z in (charge, z_oml, z_cx):
    assert GAMMA_OCP < z**2 * coul / (ws * Ti) < GAMMA_CLAIM

# ---------- curvature rule, checked by finite differences ----------
spacing = (4 * np.pi / 3)**(1 / 3)                         # n^(-1/3) in a


def rule(kappa):
    s = kappa * spacing
    return GAMMA_OCP * np.exp(s) / (1 + s + s * s / 2)


def curvature(kappa, r, h=1e-3):
    def pot(x):
        return np.exp(-kappa * x) / x
    return (pot(r + h) - 2 * pot(r) + pot(r - h)) / h**2


gamma_rule = rule(KAPPA)
numeric_rule = GAMMA_OCP * curvature(0, spacing) / curvature(KAPPA, spacing)
assert abs(numeric_rule / gamma_rule - 1) < 1e-4
assert abs(gamma_rule / GAMMA_CLAIM - 1) < 0.06

# ---------- bcc lattice sum and lattice dynamics ----------
edge = (8 * np.pi / 3)**(1 / 3)
prim = edge / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
recip = 2 * np.pi * np.linalg.inv(prim).T
ints = np.stack(np.meshgrid(*[np.arange(-7, 8)] * 3), -1).reshape(-1, 3)
R = ints @ prim
R = R[(np.linalg.norm(R, axis=1) < 8) & (np.abs(R).sum(1) > 1e-9)]
G = ints @ recip
G = G[np.linalg.norm(G, axis=1) < 14]
dist = np.linalg.norm(R, axis=1)
madelung = 0.5 * np.sum(np.exp(-KAPPA * dist) / dist)


def dynamical(kpts, kappa):
    """Reduced dynamical matrices; Ewald summation when kappa is zero."""
    r = dist
    if kappa > 0:
        ex = np.exp(-kappa * r)
        d1 = -(1 + kappa * r) * ex / r**2
        d2 = ex * (2 + 2 * kappa * r + (kappa * r)**2) / r**3
    else:
        eta = 1.2
        ga = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2)
        d1 = -erfc(eta * r) / r**2 - ga / r
        d2 = 2 * erfc(eta * r) / r**3 + 2 * ga / r**2 + 2 * eta**2 * ga
    unit = R / r[:, None]
    hess = ((d1 / r)[:, None, None] * np.eye(3)
            + (d2 - d1 / r)[:, None, None] * unit[:, :, None] * unit[:, None, :])
    D = np.tensordot(1 - np.cos(kpts @ R.T), hess, axes=1)
    if kappa == 0:
        def wave_sum(q):
            q2 = np.sum(q * q, axis=-1)
            weighted = q * (3 * np.exp(-q2 / (4 * eta**2)) / q2)[..., None]
            return np.swapaxes(weighted, -1, -2) @ q
        G1 = G[np.linalg.norm(G, axis=1) > 1e-9]
        D = D + wave_sum(kpts[:, None, :] + G[None]) - wave_sum(G1)
    return D


def zone(n):
    f = (np.arange(n) + 0.5) / n - 0.5
    return np.stack(np.meshgrid(f, f, f), -1).reshape(-1, 3) @ recip


def inverse_trace(kappa):
    """Zone mean of Tr D^-1, extrapolated in the mesh size."""
    val = []
    for n in (8, 16):
        D = dynamical(zone(n), kappa)
        val.append(np.mean(np.trace(np.linalg.inv(D), axis1=1, axis2=2)))
    return 2 * val[1] - val[0]


trace0 = np.trace(dynamical(zone(4), 0.0), axis1=1, axis2=2)
assert np.max(np.abs(trace0 - 3)) < 1e-3
msd0, msd2 = inverse_trace(0.0), inverse_trace(KAPPA)
gamma_phonon = GAMMA_OCP * msd2 / msd0
einstein = KAPPA**2 / 3 * 2 * madelung      # squared frequency over unscreened one
gamma_einstein = GAMMA_OCP / einstein
assert gamma_phonon > 1.5 * GAMMA_OCP
eig = np.linalg.eigvalsh(dynamical(zone(16), KAPPA))
assert eig.min() > 0
log_det = np.mean(np.sum(np.log(eig), axis=1))

# ---------- Langevin dynamics of 250 grains in a periodic cube ----------
cells = 5
box = cells * edge
grid = np.stack(np.meshgrid(*[np.arange(cells)] * 3), -1).reshape(-1, 3)
crystal = (np.vstack([grid, grid + 0.5]) * edge).T.copy()
N = crystal.shape[1]
I, J = np.triu_indices(N, 1)
bragg_G = 2 * np.pi / edge * np.array(
    [[1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]])


def all_pairs(x):
    d = np.take(x, I, axis=1) - np.take(x, J, axis=1)
    shift = box * np.round(d / box)
    d -= shift
    return d, shift, np.sum(d * d, axis=0)


def near_list(pairs, cut=4.76):
    _, shift, r2 = pairs
    keep = np.flatnonzero(r2 < cut**2)
    return I[keep], J[keep], shift[:, keep]


def energy(pairs):
    """Energy per grain from nearest images and single-face second images."""
    d, _, r2 = pairs
    r = np.sqrt(r2)
    total = np.sum(np.exp(-KAPPA * r) / r)
    for c in range(3):
        r = np.sqrt(r2 + box**2 - 2 * box * np.abs(d[c]))
        total += np.sum(np.exp(-KAPPA * r) / r)
    return total / N


def forces(x, near):
    i, j, shift = near
    d = np.take(x, i, axis=1) - np.take(x, j, axis=1) - shift
    r2 = d[0] * d[0] + d[1] * d[1] + d[2] * d[2]
    kr = KAPPA * np.sqrt(r2)
    d *= np.exp(-kr) * (1 + kr) * KAPPA / (r2 * kr)
    return np.array([np.bincount(i, d[c], N) - np.bincount(j, d[c], N)
                     for c in range(3)])


def run(x, gamma, steps, skip):
    """Return final positions, thermal energies over kT and Bragg order."""
    x = x.copy()
    dt = min(0.25, 0.05 * np.sqrt(gamma))
    speed = 1 / np.sqrt(gamma)
    damp = np.exp(-0.1)
    kick = speed * np.sqrt(1 - damp**2)
    v = speed * rng.standard_normal(x.shape)
    near = near_list(all_pairs(x))
    f = forces(x, near)
    u, order = [], []
    for step in range(1, steps + 1):
        v += 0.5 * dt * f
        x += 0.5 * dt * v
        v = damp * v + kick * rng.standard_normal(x.shape)
        x += 0.5 * dt * v
        if step % 10 == 0:
            pairs = all_pairs(x)
            near = near_list(pairs)
            if step % 20 == 0 and step > skip:
                u.append(gamma * (energy(pairs) - madelung))
                order.append(np.mean(np.abs(np.exp(1j * bragg_G @ x).mean(1))**2))
        f = forces(x, near)
        v += 0.5 * dt * f
    return x, np.array(u), np.array(order)


def mean_error(samples):
    blocks = [b.mean() for b in np.array_split(samples, 8)]
    return samples.mean(), np.std(blocks, ddof=1) / np.sqrt(8)


# periodic energy against lattice sum; frozen wave against dynamical matrix
assert abs(energy(all_pairs(crystal)) - madelung) < 1e-5
kx = 2 * np.pi / box
wave = np.cos(kx * crystal[0])
bent = crystal.copy()
bent[0] += 1e-3 * wave
force_wave = forces(bent, near_list(all_pairs(bent), 5.0))[0]
stiff_md = -2 * np.mean(force_wave * wave) / 1e-3
stiff_D = dynamical(np.array([[kx, 0, 0]]), KAPPA)[0, 0, 0]
assert abs(stiff_md / stiff_D - 1) < 0.03    # finite force range

# a crystal above the bare threshold melts; a strongly coupled one survives
_, _, order_ex = run(crystal, gamma_ex, 1500, 1000)
gamma_solid = 600.0
_, u_sol, order_sol = run(crystal, gamma_solid, 2600, 300)
assert order_ex.mean() < 0.1
assert order_sol.mean() > 0.4

# fluid free energy: Gauss quadrature in the cube root of Gamma
gamma_ref = 400.0
nodes, weights = np.polynomial.legendre.leggauss(8)
top = gamma_ref**(1 / 3)
t = 0.5 * top * (nodes + 1)
w = 0.5 * top * weights
gammas = t**3
u_fluid = np.zeros(8)
e_fluid = np.zeros(8)
u_fluid[0] = gammas[0] * (1.5 / KAPPA**2 - madelung)       # ideal-gas limit
x = crystal
for k, steps in enumerate([1000, 1600, 2000, 1800, 1500, 1200, 1000], start=1):
    x, u, order = run(x, gammas[k], steps, 300)
    u_fluid[k], e_fluid[k] = mean_error(u)
    assert order.mean() < 0.15
f_thermal = np.sum(w * 3 * u_fluid / t)
f_fluid_ref = np.log(3 / (4 * np.pi)) - 1 + f_thermal

# anharmonic energy of the solid, with the centre of mass removed
u_s, e_s = mean_error(u_sol)
anh = (u_s - 1.5 * (1 - 1 / N)) * gamma_solid
slope, offset = np.polyfit(gammas[4:]**0.4, u_fluid[4:], 1)


def fluid_minus_solid(g):
    f_l = (f_fluid_ref + offset * np.log(g / gamma_ref)
           + slope / 0.4 * (g**0.4 - gamma_ref**0.4))
    f_s = 1.5 * np.log(g / (2 * np.pi)) + 0.5 * log_det - anh / g
    return f_l - f_s


gamma_melt = brentq(fluid_minus_solid, 200, 1000)
jump = offset + slope * gamma_melt**0.4 - 1.5 - anh / gamma_melt
f_error = np.sqrt(np.sum((3 * w * e_fluid / t)**2)
                  + (e_s * gamma_solid / gamma_melt)**2)
melt_error = gamma_melt * f_error / jump
assert jump > 0
# small-system sampling leaves several per cent uncertainty in the crossing
assert abs(gamma_melt / GAMMA_CLAIM - 1) < 0.15

# ---------- size of neglected effects in the example ----------
kappa_full = KAPPA * np.sqrt(1 + n_el * Ti / (n_ion * Te))
nonlinear = charge * coul / (lam * Ti)
weight = 4 / 3 * np.pi * (radius * 1e-6)**3 * 2000 * sc.g   # rough carbon density
field = weight / (charge * sc.e)
drift = field * mfp * 1e-6 / Ti      # e E mfp / kTi, not itself a drift speed
gyro_e = np.sqrt(sc.m_e * Te * sc.e) / (sc.e * B) * 1e6
gyro_i = np.sqrt(m_ion * Ti * sc.e) / (sc.e * B) * 1e6

show("Unscreened melting Gamma (benchmark input)", GAMMA_OCP)
show("Screened melting Gamma under test", GAMMA_CLAIM)
show("kappa = a/lambda", KAPPA)
show("Neighbour spacing over screening length s", KAPPA * spacing)
show("Melting Gamma, curvature rule", gamma_rule, fmt=".1f")
show("Melting Gamma if Gamma*exp(-kappa)=172", GAMMA_OCP * np.exp(KAPPA), fmt=".0f")
show("Melting Gamma, Einstein-frequency estimate", gamma_einstein, fmt=".0f")
show("Melting Gamma, harmonic phonon estimate", gamma_phonon, fmt=".0f")
show("Gamma*<u^2>/a^2, harmonic bcc, kappa=0, coarse mesh", msd0)
show("Gamma*<u^2>/a^2, harmonic bcc, kappa=2, coarse mesh", msd2)
show("bcc lattice energy M, units Q^2/(4 pi eps0 a)", madelung, fmt=".5f")
show("Mean ln det D, bcc, kappa=2", log_det)
show("Frozen-wave stiffness from forces (reduced)", stiff_md)
show("Frozen-wave stiffness from D (reduced)", stiff_D)
for g, u, e in zip(gammas[1:], u_fluid[1:], e_fluid[1:]):
    print(f"Fluid at Gamma {g:.2f}: thermal energy {u:.3f} +- {e:.3f} kT")
print(f"Solid at Gamma {gamma_solid:.0f}: thermal energy {u_s:.3f} +- {e_s:.3f} kT")
show("Anharmonic coefficient A", anh)
show("Fluid thermal free-energy integral at Gamma 400", f_thermal, "kT")
show("Fluid minus solid free energy at Gamma 400", fluid_minus_solid(400), "kT", ".3f")
show("Energy jump at melting", jump, "kT", ".3f")
show("Melting Gamma from free energies", gamma_melt, fmt=".0f")
show("Its sampling standard error", melt_error, fmt=".0f")
show("Grains in simulation", N)
show("Bragg order after start as crystal, example Gamma", order_ex.mean(), fmt=".3f")
show("Bragg order at Gamma 600", order_sol.mean(), fmt=".3f")
show("Example grain radius", radius, "um")
show("Example grain charge number", charge)
show("Example Wigner-Seitz radius", ws, "um")
show("Example screening length", lam, "um")
show("Example gas, ion and grain temperature", T_gas, "K")
show("Example electron temperature", Te, "eV")
show("Example pressure", pressure, "mTorr")
show("Example ion density", n_ion * 1e-6, "cm^-3", ".3e")
show("Example grain density", n_dust * 1e-6, "cm^-3", ".3e")
show("Example bare Gamma", gamma_ex, fmt=".1f")
show("Charge number needed for Gamma 440", charge * np.sqrt(GAMMA_CLAIM / gamma_ex))
show("Grain temperature needed for Gamma 440", T_gas * gamma_ex / GAMMA_CLAIM, "K")
show("Charge number, collisionless orbital motion", z_oml)
show("Charge number, with charge exchange (rough)", z_cx)
show("kappa with electron screening added", kappa_full, fmt=".4f")
show("Rule's melting Gamma with electron screening", rule(kappa_full), fmt=".1f")
show("Ion nonlinearity Z e^2/(4 pi eps0 lambda kTi)", nonlinear, fmt=".2f")
show("Charge fluctuation 0.5/sqrt(Z)", 50 / np.sqrt(charge), "%", ".1f")
show("Fringe magnetic field", B * 1e3, "mT")
show("Electron gyroradius", gyro_e, "um", ".0f")
show("Ion gyroradius", gyro_i, "um", ".0f")
show("Ion mean free path (rough)", mfp, "um", ".0f")
show("Field to carry grain weight, ion drag ignored", field / 100, "V/cm", ".3f")
show("Ion energy gain from that field per mean free path, over kTi", drift, fmt=".1f")
print("all good")
```

Output:

```
Unscreened melting Gamma (benchmark input): 172
Screened melting Gamma under test: 440
kappa = a/lambda: 2
Neighbour spacing over screening length s: 3.224
Melting Gamma, curvature rule: 458.8
Melting Gamma if Gamma*exp(-kappa)=172: 1271
Melting Gamma, Einstein-frequency estimate: 609
Melting Gamma, harmonic phonon estimate: 475
Gamma*<u^2>/a^2, harmonic bcc, kappa=0, coarse mesh: 13.2
Gamma*<u^2>/a^2, harmonic bcc, kappa=2, coarse mesh: 36.44
bcc lattice energy M, units Q^2/(4 pi eps0 a): 0.10597
Mean ln det D, bcc, kappa=2: -5.05
Frozen-wave stiffness from forces (reduced): 0.147
Frozen-wave stiffness from D (reduced): 0.1477
Fluid at Gamma 0.42: thermal energy 0.083 +- 0.002 kT
Fluid at Gamma 5.34: thermal energy 0.440 +- 0.003 kT
Fluid at Gamma 27.22: thermal energy 0.933 +- 0.004 kT
Fluid at Gamma 82.87: thermal energy 1.439 +- 0.009 kT
Fluid at Gamma 177.51: thermal energy 1.840 +- 0.008 kT
Fluid at Gamma 289.98: thermal energy 2.106 +- 0.019 kT
Fluid at Gamma 376.64: thermal energy 2.225 +- 0.017 kT
Solid at Gamma 600: thermal energy 1.534 +- 0.011 kT
Anharmonic coefficient A: 24.28
Fluid thermal free-energy integral at Gamma 400: 5.978 kT
Fluid minus solid free energy at Gamma 400: -0.099 kT
Energy jump at melting: 0.839 kT
Melting Gamma from free energies: 454
Its sampling standard error: 12
Grains in simulation: 250
Bragg order after start as crystal, example Gamma: 0.008
Bragg order at Gamma 600: 0.686
Example grain radius: 0.25 um
Example grain charge number: 1000
Example Wigner-Seitz radius: 200 um
Example screening length: 100 um
Example gas, ion and grain temperature: 300 K
Example electron temperature: 3 eV
Example pressure: 5 mTorr
Example ion density: 1.429e+08 cm^-3
Example grain density: 2.984e+04 cm^-3
Example bare Gamma: 278.5
Charge number needed for Gamma 440: 1257
Grain temperature needed for Gamma 440: 189.9 K
Charge number, collisionless orbital motion: 1131
Charge number, with charge exchange (rough): 977.7
kappa with electron screening added: 2.0068
Rule's melting Gamma with electron screening: 461.6
Ion nonlinearity Z e^2/(4 pi eps0 lambda kTi): 0.56
Charge fluctuation 0.5/sqrt(Z): 1.6 %
Fringe magnetic field: 2 mT
Electron gyroradius: 2065 um
Ion gyroradius: 51729 um
Ion mean free path (rough): 6213 um
Field to carry grain weight, ion drag ignored: 0.080 V/cm
Ion energy gain from that field per mean free path, over kTi: 1.9
all good
```
